# Carbon-vacancy density for a 10-microsecond hole lifetime in n-type 4H-SiC

## 1. One hole among filled vacancies

Take a single hole moving at a fixed speed $u$ through a crystal that contains $N$ carbon vacancies per unit volume. Every vacancy is filled with electrons and captures the hole if the hole's path crosses a disc of area $\sigma_p$ around it. Nothing else removes the hole.

The condition for capture is the same if the disc is attached to the hole, facing along its motion, and the vacancies are treated as points. In a short time $dt$ this disc sweeps a volume $\sigma_p u\,dt$. The vacancies are placed at random, so the chance that this volume contains one is $N\sigma_p u\,dt$. The probability $P$ that the hole is still free therefore obeys

$$
\frac{dP}{dt}=-N\sigma_p u\,P,\qquad P(t)=e^{-N\sigma_p u t}.
$$

The lifetime is $\tau=1/(N\sigma_p u)$. With the round speed $u=10^7$ cm/s, the given cross section $10^{-14}$ cm² and the required lifetime $10^{-5}$ s,

$$
N=\frac{1}{10^{-14}\times10^{7}\times10^{-5}}\ \text{cm}^{-3}=10^{12}\ \text{cm}^{-3}.
$$

This is already the right size. Three things were taken for granted: the speed, the filling of the vacancies, and the assumption that a vacancy which has captured a hole is ready for the next one. The third fails gradually as the hole density rises, and it supplies the first correction to the lifetime.

## 2. The thermal speed

Holes in a warm crystal have a Maxwell distribution of speeds. Lattice scattering is taken to redraw a hole's speed many times before capture, so that the hole samples the whole distribution. Its capture rate is then the average of $N\sigma_p u$. For a cross section independent of speed this is $N\sigma_p\langle u\rangle$: the mean speed enters, not the root-mean-square speed. Scattering also makes the path partly retrace itself, so that some volume is swept twice. For a neutral absorbing sphere of cross section $\sigma_p$ and the hole mobility used in Section 6, this lowers the capture rate by about 3 %. For a centre that attracts holes and has the same capture rate, a diffusion estimate gives a smaller figure. The effect is neglected here.

For an isotropic mass $m$, put $\alpha=m/(2kT)$. The number of holes with speed near $u$ is proportional to $u^2e^{-\alpha u^2}$, hence

$$
\langle u\rangle=\frac{\int_0^\infty u^3e^{-\alpha u^2}du}{\int_0^\infty u^2e^{-\alpha u^2}du}
=\frac{1/(2\alpha^2)}{\sqrt{\pi}/(4\alpha^{3/2})}=\frac{2}{\sqrt{\pi\alpha}}=\sqrt{\frac{8kT}{\pi m}}\equiv v_p .
$$

With $m$ equal to the free-electron mass $m_e$, a rough value for holes in 4H-SiC, and $T=300$ K, this gives $v_p=1.076\times10^7$ cm/s. The leading estimate becomes

$$
N=\frac{1}{\sigma_p v_p\tau}=\frac{1}{10^{-14}\times1.076\times10^{7}\times10^{-5}}\ \text{cm}^{-3}=9.3\times10^{11}\ \text{cm}^{-3}.
$$

The lengths behind this number differ widely. The capture disc has radius $\sqrt{\sigma_p/\pi}=0.56$ nm and the vacancies are about $N^{-1/3}=1.0$ µm apart, yet the hole travels $1/(N\sigma_p)=108$ cm along its zigzag path before it is captured. A disc so much smaller than the spacing is nearly always missed. The disc is a way of expressing the capture rate, not a picture of the vacancy: V(2−) attracts holes, and with a static dielectric constant near 10 the energy of this attraction equals $kT$ at a distance of about 11 nm. A cross section independent of speed is therefore an assumption.

The cross section controls the estimate, because $N\propto1/\sigma_p$ at fixed lifetime. If $\sigma_p$ were $3\times10^{-15}$ cm², $N$ would be $3.1\times10^{12}$ cm⁻³; for $3\times10^{-14}$ cm² it would be $3.1\times10^{11}$ cm⁻³. The honest statement is "about $10^{12}$ cm⁻³".

## 3. Are the vacancies filled?

The carbon vacancy can accept two electrons. Its relevant charge states are V(2−), V(−) and V(0), and the given $\sigma_p$ is assigned to the step V(2−) + hole → V(−). The two inequivalent carbon sites of 4H-SiC are treated as one kind of centre.

Removing an electron from V(2−) to the conduction band is taken to cost $E_a=0.65$ eV, and removing the remaining one from V(−) to cost $E_b=0.50$ eV. These are rough values. That $E_a>E_b$ means the second electron is bound more tightly than the first, in spite of their repulsion; relaxation of the surrounding atoms makes this possible.

The Fermi level follows from the free-electron density $n_0=10^{15}$ cm⁻³. For $M$ equivalent valleys with density-of-states mass $m_n$ each, the number of states per volume and energy, at energy $E$ above the band edge and with spin included, is $M(2m_n)^{3/2}\sqrt{E}/(2\pi^2\hbar^3)$. If the Fermi level lies several $kT$ below the edge, each state is occupied with probability $e^{-(E+E_C-E_F)/kT}$. Using $\int_0^\infty\sqrt{E}\,e^{-E/kT}dE=\tfrac{\sqrt\pi}{2}(kT)^{3/2}$,

$$
n_0=N_Ce^{-(E_C-E_F)/kT},\qquad N_C=2M\left(\frac{m_nkT}{2\pi\hbar^2}\right)^{3/2}.
$$

With $M=3$ and $m_n=0.39\,m_e$, a rough value, $N_C=1.83\times10^{19}$ cm⁻³ and $E_C-E_F=kT\ln(N_C/n_0)=0.254$ eV. This is about ten times $kT$, as the derivation required.

The level that holds the second electron lies at $E_C-E_a$. In equilibrium, leaving out spin factors of order one,

$$
\frac{N(-)}{N(2-)}=e^{(E_C-E_a-E_F)/kT}=\frac{N_C}{n_0}e^{-E_a/kT}=\frac{n_a}{n_0},\qquad n_a=N_Ce^{-E_a/kT}.
$$

Here $n_a=2.2\times10^8$ cm⁻³, so the ratio is $2.2\times10^{-7}$. In the same way $N(0)/N(-)=n_b/n_0$ with $n_b=N_Ce^{-E_b/kT}=7.3\times10^{10}$ cm⁻³. Before holes are injected, practically all vacancies are V(2−). They hold $2N$ electrons per unit volume, which is 0.2 % of $n_0$, so they hardly disturb the doping.

In p-type material, or where an electric field keeps the conduction electrons away long enough for the vacancies to emit theirs, this filling fails. The formula for $N$ then has no claim to hold, whatever the value of $\sigma_p$.

## 4. The lifetime at finite injection

After capturing a hole, V(2−) has become V(−). It must capture a conduction electron before it can again act as a filled vacancy. If a second hole arrives first, it becomes V(0). Let $p$ be the excess-hole density and $n=n_0+p$ the electron density; the charge stored on the vacancies is neglected in $n$, since it is at most $2N\ll n_0$. The rates per vacancy are

- $a=c_2p$ for V(2−) + hole → V(−), with $c_2=\sigma_pv_p$;
- $c=c_1p$ for V(−) + hole → V(0);
- $b=k_1n$ for V(−) + electron → V(2−);
- $d=k_0n$ for V(0) + electron → V(−).

Each coefficient is a cross section times the mean thermal speed of the captured carrier.

Let $f_2,f_1,f_0$ be the fractions of vacancies in the three states. In a steady state V(0) is gained and lost at equal rates, so $cf_1=df_0$. The same holds for V(2−), so $af_2=bf_1$. Therefore

$$
f_1=\frac ab f_2,\qquad f_0=\frac cd f_1=\frac{ac}{bd}f_2,\qquad
f_2=\left(1+\frac ab+\frac{ac}{bd}\right)^{-1},
$$

where the last relation follows from $f_2+f_1+f_0=1$.

Thermal emission of electrons changes the two ratios only slightly. V(2−) emits at a rate $e_a$, and equilibrium requires $e_af_2=k_1n_0f_1$ with $f_1/f_2=n_a/n_0$, so $e_a=k_1n_a$. Emission thus adds $e_a/b=n_a/n$ to $f_1/f_2$, and by the same argument $n_b/n$ to $f_0/f_1$. These are at most $2.2\times10^{-7}$ and $7.3\times10^{-5}$, and they are dropped.

Holes disappear at the rate $U=N(af_2+cf_1)=Naf_2(1+c/b)$ per unit volume. Define the lifetime at density $p$ as $\tau(p)=p/U$, and write $\tau_0=1/(Nc_2)$. Since $p/(Na)=\tau_0$,

$$
\frac{\tau(p)}{\tau_0}=\frac{1+a/b+ac/(bd)}{1+c/b}.
$$

All the ratios depend on $\eta=p/n=p/(n_0+p)$. With the constants $r=c_2/k_1$, $s=c_1/k_1$ and $q=c_1/k_0$,

$$
\frac{\tau(p)}{\tau_0}=\frac{1+r\eta+rq\eta^2}{1+s\eta}.
$$

### Leading term, first correction and remainder

As $\eta\to0$ the right side tends to 1, so $\tau\to\tau_0=1/(N\sigma_pv_p)$, the result of Section 2. To find the next term together with its error, subtract the trial form $1+(r-s)\eta$:

$$
(1+r\eta+rq\eta^2)-(1+s\eta)\big[1+(r-s)\eta\big]=\big[rq-s(r-s)\big]\eta^2 ,
$$

because the terms linear in $\eta$ cancel. Division by $1+s\eta$ gives, without approximation within this model,

$$
\frac{\tau(p)}{\tau_0}=1+(r-s)\eta+\frac{rq-s(r-s)}{1+s\eta}\,\eta^2 .
$$

The first correction is $(r-s)\eta=(c_2-c_1)p/(k_1n)$. The term $r\eta$ counts vacancies that are out of service as V(−), which lengthens the lifetime. The term $-s\eta$ appears because V(−) still captures holes, at the lower rate $c_1$. If $c_1=c_2$, losing one electron would not change the vacancy's appetite for holes, and the first correction would vanish.

The usual condition $p\ll n_0$ is therefore not sufficient. If $c_1$ is clearly smaller than $c_2$, as assumed here, the condition $r\eta\ll1$ is also needed, which reads

$$
\sigma_pv_p\,p\ll\sigma_{n1}v_n\,n ,
$$

where $\sigma_{n1}$ is the cross section of V(−) for electrons and $v_n$ their mean speed. V(−) repels electrons, so $\sigma_{n1}$ may well be small and the condition correspondingly strict. Low injection also requires $rq\eta^2\ll1$, which can fail separately if V(0) captures electrons very slowly.

### Numbers for two recapture rates

Take as trial values $5\times10^{-15}$ cm² for hole capture by V(−) and $10^{-15}$ cm² for electron capture by V(0) and by V(−). With the mass $0.39\,m_e$, $v_n=1.72\times10^7$ cm/s and $v_p/v_n=\sqrt{0.39}=0.6245$. Then $r=10\times0.6245=6.2$ and $s=q=3.1$.

At $p=0.01\,n_0$, $\eta=0.01/1.01=0.0099$. The first correction is $3.12\times0.0099=0.031$, and the full expression gives 10.32 µs in place of 10 µs. At $p=0.1\,n_0$, $\eta=0.091$. The first correction is 0.28, which would give 12.8 µs; the full value is 13.47 µs. The remainder is positive because vacancies begin to collect in V(0), which captures no holes in this model.

Now lower $\sigma_{n1}$ to $10^{-16}$ cm² and keep everything else. Both $r$ and $s$ grow tenfold, to 62 and 31, while $q$ stays at 3.1. At $p=0.01\,n_0$ the first correction alone gives 13.1 µs and the full value is 12.51 µs: an injection of one percent is no longer low. At $p=0.1\,n_0$ the first correction gives 38 µs against a full value of 21.59 µs, so the expansion has failed. The remainder is now negative, since $s(r-s)$ exceeds $rq$: many vacancies are V(−), and their hole capture limits the rise.

If a lifetime $\tau_m$ is measured at a finite $\eta$ that is small enough for the remainder to be neglected, the corrected density is

$$
N\simeq\frac{1+(r-s)\eta}{\sigma_pv_p\tau_m}.
$$

For the first set of cross sections, one-percent injection raises the inferred $N$ by 3 %, far less than the uncertainty in $\sigma_p$.

### The opposite limit

When $p\gg n_0$, $n\simeq p$ and $\eta\to1$. The model then gives

$$
\frac{\tau}{\tau_0}\to\frac{1+r+rq}{1+s}=\frac{1+6.24+19.5}{1+3.12}=6.5
$$

for the first set, or about 65 µs. This refers to vacancy capture alone, with V(0) capturing no holes. That assumption matters here, because 73 % of the vacancies are V(0) in this limit. If V(0) captured holes with a cross section of $10^{-15}$ cm², and the resulting V(+) captured electrons with $10^{-14}$ cm², the lifetime would be 46 µs. A low-injection lifetime cannot be carried over to a device flooded with carriers without knowing the electron-capture cross sections, the hole cross sections of V(−) and V(0), and the other bulk losses.

## 5. What a decay measurement sees

Suppose a light pulse creates holes at density $p_i$ and their decay is recorded. The steady-state fractions may be used at each instant if V(−) and V(0) both recapture electrons much faster than $p$ changes. For the first set, $b=d\simeq10^{-15}\times1.72\times10^7\times10^{15}=1.7\times10^7$ s⁻¹, a recapture time of 0.06 µs, short compared with 10 µs.

To first order $\eta$ may be replaced by $p/n_0$. With $\kappa=r-s$,

$$
\frac{dp}{dt}=-\frac{p}{\tau_0(1+\kappa p/n_0)}
\quad\Rightarrow\quad
\left(\frac1p+\frac{\kappa}{n_0}\right)dp=-\frac{dt}{\tau_0}.
$$

Integration from $p_i$ at $t=0$ gives

$$
\ln\frac{p}{p_i}+\kappa\,\frac{p-p_i}{n_0}=-\frac{t}{\tau_0}.
$$

At late times the second term tends to the constant $-\kappa p_i/n_0$, and the decay becomes exponential with the time $\tau_0$. The correction shifts the tail upward but leaves its slope unchanged.

Between times $t_1$ and $t_2$ the apparent decay time is $\tau_{\rm app}=(t_2-t_1)/\ln(p_1/p_2)$. Subtracting the integrated equation at the two times gives $\ln(p_1/p_2)=(t_2-t_1)/\tau_0-\kappa(p_1-p_2)/n_0$, so to first order

$$
\frac{\tau_{\rm app}}{\tau_0}\simeq1+\frac{\kappa\tau_0}{t_2-t_1}\,\frac{p_1-p_2}{n_0}.
$$

For $p_i=10^{-4}n_0$, $t_1=10$ µs and $t_2=30$ µs, $(p_1-p_2)/n_0\simeq10^{-4}(e^{-1}-e^{-3})=3.2\times10^{-5}$. The relative shift is $3.12\times0.5\times3.2\times10^{-5}=5\times10^{-5}$, or 0.0005 µs. Integrating the full rate equations with an implicit Runge–Kutta method, including electron emission and the charge on the vacancies, gives 10.0005 µs. The digits illustrate the expansion; they are not an accuracy claimed for silicon carbide.

## 6. Surfaces add a second loss

The calculation so far concerns the bulk. Consider a layer of thickness $W$, with $x=0$ at its middle, whose two faces remove holes with surface recombination velocity $S$. At low injection

$$
\frac{\partial p}{\partial t}=D\frac{\partial^2p}{\partial x^2}-\frac p{\tau_0},\qquad
-D\frac{\partial p}{\partial x}\bigg|_{W/2}=S\,p(W/2),
$$

with the mirror condition at the other face. Inserting $p=\cos(\beta x)\,e^{-\lambda t}$ gives $\lambda=1/\tau_0+D\beta^2$ from the first equation and $D\beta\sin(\beta W/2)=S\cos(\beta W/2)$ from the second. With $y=\beta W/2$,

$$
y\tan y=\frac{SW}{2D},\qquad \frac1{\tau_{\rm eff}}=\frac1{\tau_0}+D\left(\frac{2y}{W}\right)^2 .
$$

The root between 0 and $\pi/2$ belongs to the slowest decay, which survives at late times. For small $S$, $\tan y\simeq y$ and the surface rate is $2S/W$: arrival at the faces is easy and capture there is slow. For large $S$, $y\to\pi/2$ and the rate is $\pi^2D/W^2$, set by diffusion alone.

Take $W=100$ µm, $S=1000$ cm/s and a hole mobility of 100 cm²/Vs as trial values. The mobility that enters is the one across the layer, which for the usual orientation is nearly along the crystal axis, where the hole mass is larger; for 80 or 120 cm²/Vs the factor of 2.2 found below becomes 2.1 or 2.3. The Einstein relation gives $D=\mu kT/e=2.59$ cm²/s. Then $SW/(2D)=1.93$, and a numerical root search gives $y=1.067$. The surface rate corresponds to 8.5 µs. Together with the 10 µs of the bulk,

$$
\tau_{\rm eff}=\left(\frac1{10}+\frac1{8.5}\right)^{-1}\text{µs}=4.6\ \text{µs}.
$$

Reading this as a bulk lifetime would give $N=2.0\times10^{12}$ cm⁻³, too high by a factor of 2.2. Conversely, this layer could not show a late-time decay of 10 µs even without vacancies, since its surfaces alone limit it to 8.5 µs.

## 7. Smaller corrections

**Anisotropic mass.** Let the hole mass be $m_\perp=0.6\,m_e$ across the crystal axis and $m_\parallel=1.7\,m_e$ along it, again rough values. Each velocity component is $\sqrt{kT/m_i}\,g_i$, where the $g_i$ are independent normal variables of unit variance. The vector $\mathbf g$ has mean length $\sqrt{8/\pi}$, and its direction is uniform and independent of its length. With $z$ the cosine of its angle to the axis,

$$
\langle u\rangle=\sqrt{\frac{8kT}{\pi}}\int_0^1\sqrt{\frac{1-z^2}{m_\perp}+\frac{z^2}{m_\parallel}}\;dz .
$$

Numerical quadrature gives $1.22\times10^7$ cm/s and $N=8.2\times10^{11}$ cm⁻³, 12 % below the isotropic estimate.

**Speed convention.** A cross section defined with the root-mean-square speed $\sqrt{3kT/m}$ gives $N=8.6\times10^{11}$ cm⁻³. A quoted $\sigma_p$ should be used with the speed by which it was defined.

**Temperature.** At 450 K, with $\sigma_p$ and the 10 µs lifetime held fixed, $v_p\propto\sqrt T$ lowers $N$ to $7.6\times10^{11}$ cm⁻³. The vacancies remain filled, with $N(-)/N(2-)=0.0018$ at the same $n_0$. This does not last much higher: at 550 K about a tenth of them have lost one or both electrons, and the low-injection lifetime lies 8 % above $1/(N\sigma_pv_p)$. A real cross section may itself change with temperature, so this is not a prediction of how a measured lifetime varies.

**Other bulk losses.** With trial coefficients $B=1.5\times10^{-12}$ cm³/s and $C=5\times10^{-31}$ cm⁶/s, the radiative lifetime $1/(Bn_0)$ is 667 µs and the Auger lifetime $1/(Cn_0^2)$ is 2 s. The first adds 1.5 % to the vacancy-limited rate; the second is negligible at this doping.

## 8. The estimate beside a real epilayer

The parameters describe a thick, lightly doped layer of the kind used in high-voltage bipolar devices. A doping of $10^{15}$ cm⁻³ is on the high side for a thickness of 100 µm. As-grown layers contain very roughly $10^{12}$ to $10^{13}$ carbon vacancies per cm³, so the estimate lies near the lower end of that range. Two assumptions are readily broken in practice. Surfaces and interfaces take part in the decay, which for the values above changes the inferred density by a factor of 2.2. A conducting bipolar device also works at high injection, where vacancy capture alone, with the first set of cross sections, would give a lifetime up to 6.5 times longer if V(0) captures no holes. Radiative and Auger losses then can no longer be left out: with the trial coefficients of Section 7 they bring the total bulk lifetime down to about 6 µs at $p=10^{17}$ cm⁻³. At low injection the exact doping matters less: as long as the vacancies stay filled, injection stays low in the sense of Section 4 and vacancy capture is the dominant loss, $n_0$ does not appear in $N=1/(\sigma_pv_p\tau)$. The last condition fails at higher doping. With the coefficients of Section 7, radiative recombination adds 15 % to the vacancy-limited rate at $n_0=10^{16}$ cm⁻³ and exceeds that rate at $10^{17}$ cm⁻³.
